# Why valley-Zeeman splitting vanishes for graphene on a TMD at 30°: a program that tests the result

```python
"""Mirror symmetry and valley-Zeeman coupling in graphene on a TMD-like layer.
Result under test: lambda_VZ = 0 at a 30 degree twist, while Rashba survives.
At valley K: H = (lambda_VZ/2) s_z + (lambda_R/2)(sigma_x s_y-sigma_y s_x),
up to a spin rotation of the Rashba term. sigma: sublattice, s: spin.
Lengths are in nm and energies in eV unless a printed label says otherwise.
The layer has p orbitals on X atoms and one s orbital on M atoms.
Its parameters are round model values, not a fitted WSe2 band structure.
An exact reduction of explicit supercells tests the momentum-space formula.
"""
import numpy as np
from scipy import constants as const

A_G, A_T = 0.246, 0.33
HOP_G = 2.7
E_P, E_S = -1.6, 1.6
PP_SIGMA, PP_PI, SP_SIGMA = 0.3, -0.05, 1.0
HEIGHT_XM, SOC = 0.17, 0.4
TUNNEL_Z, TUNNEL_XY, WIDTH = 0.5, 0.2, 0.1
PAULI = [np.eye(2, dtype=complex), np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
VALLEY = np.array([4*np.pi/(3*A_G), 0.0])
TAU_B = np.array([0.0, A_G/np.sqrt(3)])
AREA_G = np.sqrt(3)*A_G**2/2

# Orbital angular momentum in the real basis p_x, p_y, p_z.
ANGULAR = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    ANGULAR[a, b, c] = -1j
    ANGULAR[a, c, b] = 1j
SOC_BLOCK = SOC*sum(np.kron(ANGULAR[a], PAULI[a+1]/2) for a in range(3))


def unit(degrees):
    x = np.deg2rad(degrees)
    return np.array([np.cos(x), np.sin(x)])


def pp_hopping(d):
    length = np.linalg.norm(d)
    n = np.array([d[0], d[1], 0.0])/length
    nn = np.outer(n, n)
    return (PP_SIGMA*nn + PP_PI*(np.eye(3)-nn))*(A_T/length)**2


def ps_hopping(d, chiral=0.0):
    """Hopping from X to M; chiral rotates the orbital axes about z."""
    length2 = d @ d + HEIGHT_XM**2
    reference2 = A_T**2/3 + HEIGHT_XM**2
    c, s = unit(chiral)
    v = np.array([c*d[0]-s*d[1], s*d[0]+c*d[1], HEIGHT_XM])
    return SP_SIGMA*v/np.sqrt(length2)*reference2/length2


def layer_hamiltonian(q, angle, a_t=A_T, deform=None, chiral=0.0):
    F = np.eye(2) if deform is None else deform
    h = np.zeros((4, 4), complex)
    h[:3, :3] = E_P*np.eye(3)
    h[3, 3] = E_S
    for j in range(6):
        d = F @ (a_t*unit(angle+60*j))
        h[:3, :3] += pp_hopping(d)*np.exp(1j*(q @ d))
    for j in range(3):
        d = F @ (a_t/np.sqrt(3)*unit(angle+90+120*j))
        h[:3, 3] += ps_hopping(d, chiral)*np.exp(1j*(q @ d))
    h[3, :3] = h[:3, 3].conj()
    full = np.kron(h, PAULI[0])
    full[:6, :6] += SOC_BLOCK
    return full


def momentum_model(angle, a_t=A_T, energy=0.0, deform=None, chiral=0.0):
    """Second-order Hamiltonian and the s_z contribution of each momentum."""
    F = np.eye(2) if deform is None else deform
    area_t = np.sqrt(3)*a_t**2/2*np.linalg.det(F)
    b1 = 2*np.pi/A_G*np.array([1, -1/np.sqrt(3)])
    b2 = 2*np.pi/A_G*np.array([0, 2/np.sqrt(3)])
    result = np.zeros((4, 4), complex)
    parts = []
    for n in range(-4, 5):
        for m in range(-4, 5):
            G = n*b1 + m*b2
            q = VALLEY + G
            size = np.linalg.norm(q)
            if size > 2.7*VALLEY[0]:
                continue
            gauss = 2*np.pi*WIDTH**2*np.exp(-(size*WIDTH)**2/2)
            t = gauss*np.array([-1j*TUNNEL_XY*WIDTH*q[0],
                                -1j*TUNNEL_XY*WIDTH*q[1], TUNNEL_Z, 0])
            V = np.kron(t[:, None], PAULI[0])
            h = layer_hamiltonian(q, angle, a_t, F, chiral)
            M = V.conj().T @ np.linalg.solve(energy*np.eye(8)-h, V)
            M /= AREA_G*area_t
            phase = np.array([1, np.exp(-1j*(G @ TAU_B))])
            result += np.kron(np.outer(phase.conj(), phase), M)
            parts.append((size, np.trace(PAULI[3] @ M).real))
    return result, sorted(parts)


def component(h, i, j):
    return np.trace(np.kron(PAULI[i], PAULI[j]) @ h).real/4


def valley_zeeman(h):
    return 2*component(h, 0, 3)


def rashba(h):
    return np.hypot(component(h, 1, 2)-component(h, 2, 1),
                    component(h, 1, 1)+component(h, 2, 2))


def lattice_points(v1, v2, cell):
    n = np.arange(-25, 26)
    grid = np.array([(i, j) for i in n for j in n])
    points = grid @ np.array([v1, v2])
    frac = points @ np.linalg.inv(cell)
    keep = np.all((frac > -1e-6) & (frac < 1-1e-6), axis=1)
    return points[keep]


def neighbours(rows, cols, cell, reach):
    for n in range(-4, 5):
        for m in range(-4, 5):
            move = np.array([n, m]) @ cell
            d = cols[None, :, :] + move - rows[:, None, :]
            r = np.linalg.norm(d, axis=2)
            for i, j in np.argwhere(r < reach):
                yield i, j, d[i, j]


def supercell(g_index, t_index, shift, coupling=1.0, dk=(0.0, 0.0)):
    """Real-space Bloch Hamiltonian of a periodic bilayer and Dirac basis."""
    a1, a2 = A_G*unit(0), A_G*unit(60)
    first = g_index[0]*a1 + g_index[1]*a2
    c, s = unit(60)
    second = np.array([c*first[0]-s*first[1], s*first[0]+c*first[1]])
    cell = np.array([first, second])
    pattern = t_index[0]*unit(0) + t_index[1]*unit(60)
    a_t = np.linalg.norm(first)/np.linalg.norm(pattern)
    angle = np.rad2deg(np.arctan2(first[1], first[0])
                       - np.arctan2(pattern[1], pattern[0]))
    A = lattice_points(a1, a2, cell)
    X = lattice_points(a_t*unit(angle), a_t*unit(angle+60), cell)
    ng, nt = len(A), len(X)
    assert ng == g_index[0]**2+g_index[0]*g_index[1]+g_index[1]**2
    assert nt == t_index[0]**2+t_index[0]*t_index[1]+t_index[1]**2
    B = A + TAU_B
    X = X + np.array(shift)
    M = X + a_t/np.sqrt(3)*unit(angle+90)
    carbon = np.vstack([A, B])
    k = VALLEY + np.array(dk)
    x0, m0 = 2*ng, 2*ng+3*nt
    h = np.zeros((m0+nt, m0+nt), complex)
    for i, j, d in neighbours(A, B, cell, 0.16):
        value = -HOP_G*np.exp(1j*(k @ d))
        h[i, ng+j] += value
        h[ng+j, i] += value.conjugate()
    for i in range(nt):
        h[x0+3*i:x0+3*i+3, x0+3*i:x0+3*i+3] += E_P*np.eye(3)
        h[m0+i, m0+i] += E_S
    for i, j, d in neighbours(X, X, cell, 1.1*a_t):
        if d @ d > 1e-8:
            h[x0+3*i:x0+3*i+3, x0+3*j:x0+3*j+3] += (
                pp_hopping(d)*np.exp(1j*(k @ d)))
    for i, j, d in neighbours(X, M, cell, 0.7*a_t):
        value = ps_hopping(d)*np.exp(1j*(k @ d))
        h[x0+3*i:x0+3*i+3, m0+j] += value
        h[m0+j, x0+3*i:x0+3*i+3] += value.conj()
    for i, j, d in neighbours(X, carbon, cell, 0.8):
        rho = -d
        value = np.array([TUNNEL_XY*rho[0]/WIDTH,
                          TUNNEL_XY*rho[1]/WIDTH, TUNNEL_Z])
        value = value*np.exp(-(rho @ rho)/(2*WIDTH**2))
        value = coupling*value*np.exp(1j*(k @ d))
        h[x0+3*i:x0+3*i+3, j] += value
        h[j, x0+3*i:x0+3*i+3] += value.conj()
    full = np.kron(h, PAULI[0])
    for i in range(nt):
        p = 2*(x0+3*i)
        full[p:p+6, p:p+6] += SOC_BLOCK
    basis = np.zeros((len(h), 2), complex)
    basis[:ng, 0] = basis[ng:2*ng, 1] = 1/np.sqrt(ng)
    return full, np.kron(basis, PAULI[0]), angle, a_t


def reduce_exactly(h, basis, energy=0.0):
    green = np.linalg.solve(energy*np.eye(len(h))-h, basis)
    return energy*np.eye(4)-np.linalg.inv(basis.conj().T @ green)


# The Dirac energy must lie in the gap of the isolated layer.
bands = []
r1 = 2*np.pi/A_T*np.array([1, -1/np.sqrt(3)])
r2 = 2*np.pi/A_T*np.array([0, 2/np.sqrt(3)])
for i in range(18):
    for j in range(18):
        bands.append(np.linalg.eigvalsh(
            layer_hamiltonian((i*r1+j*r2)/18, 0)))
bands = np.array(bands)
valence, conduction = bands[:, 5].max(), bands[:, 6].min()
assert valence < -0.2 and conduction > 0.2

# Angular dependence and its allowed harmonics.
angles = np.arange(0, 360, 7.5)
curve = np.array([valley_zeeman(momentum_model(x)[0]) for x in angles])
scale = np.max(np.abs(curve))
assert scale > 1e-5
harmonics = np.fft.rfft(curve)/len(curve)*2
for n, value in enumerate(harmonics):
    if n % 6 != 3:
        assert abs(value) < 1e-9*scale
    assert abs(value.imag) < 1e-9*scale
h0, parts0 = momentum_model(0)
h30, parts30 = momentum_model(30)
assert abs(valley_zeeman(h30)) < 1e-9*scale
assert rashba(h30) > 1e-5
assert max(abs(x[1]) for x in parts30[:3]) < 1e-9*scale
assert np.ptp([x[1] for x in parts0[:3]]) < 1e-9*scale
mirror = np.kron(PAULI[1], 1j*PAULI[2])
assert np.max(abs(mirror @ h30 @ mirror.conj().T-h30)) < 1e-11
assert np.max(abs(mirror @ h0 @ mirror.conj().T-h0)) > 1e-6
assert abs(component(h30, 1, 1)+component(h30, 2, 2)) < 1e-11
assert abs(valley_zeeman(momentum_model(30, energy=0.2)[0])) < 1e-9*scale

# Weak tunnelling in explicit supercells against the momentum formula.
comparisons = []
for gi, ti in [((4, 0), (3, 0)), ((3, 1), (2, 1)),
               ((4, 3), (4, 1)), ((3, 1), (1, 2))]:
    h, P, angle, a_t = supercell(gi, ti, (0.031, 0.047), coupling=0.1)
    explicit = valley_zeeman(reduce_exactly(h, P))/0.1**2
    formula = valley_zeeman(momentum_model(angle, a_t)[0])
    assert abs(explicit-formula) < 0.02*scale
    comparisons.append((angle, explicit, formula))

# Full tunnelling: two registries at 30 degrees, one with an exact mirror.
mirror_shift = (0.031, TAU_B[1]/2)
hm, Pm, _, _ = supercell((7, 0), (3, 3), mirror_shift)
exact_mirror = valley_zeeman(reduce_exactly(hm, Pm))
hg, Pg, _, _ = supercell((7, 0), (3, 3), (0.031, 0.047))
exact_generic = valley_zeeman(reduce_exactly(hg, Pg))
assert abs(exact_mirror) < 1e-10
assert abs(exact_generic) < 1e-7

# Direct diagonalization away from the Dirac point.
DK = 0.05
velocity = np.sqrt(3)/2*A_G*HOP_G
spectral = []
for gi, ti in [((4, 0), (3, 0)), ((7, 0), (3, 3))]:
    h, P, angle, a_t = supercell(gi, ti, mirror_shift)
    center = np.trace(reduce_exactly(h, P)).real/4
    hk, _, _, _ = supercell(gi, ti, mirror_shift, dk=(DK, 0))
    e, states = np.linalg.eigh(hk)
    pair = np.sort(np.argsort(abs(e-center-velocity*DK))[:2])
    effective = reduce_exactly(h, P, e[pair].mean())
    vz, ra = valley_zeeman(effective), rashba(effective)
    predicted = np.hypot(vz, ra)
    gap = e[pair[1]]-e[pair[0]]
    upper = states[:, pair[1]]
    spin = np.sum(abs(upper[::2])**2-abs(upper[1::2])**2)
    assert abs(gap/predicted-1) < 0.08
    assert abs(spin-vz/predicted) < 0.05
    spectral.append((abs(angle), gap, predicted, spin, vz/predicted))
assert abs(spectral[1][3]) < 1e-7
assert abs(spectral[0][3]) > 1e-3

# Size of higher-order tunnelling in the aligned cell.
h, P, angle, a_t = supercell((4, 0), (3, 0), mirror_shift)
full_vz = valley_zeeman(reduce_exactly(h, P))
second_vz = valley_zeeman(momentum_model(angle, a_t)[0])


def strained_value(strain, direction):
    n = unit(direction)
    F = np.eye(2)+strain*np.outer(n, n)
    return valley_zeeman(momentum_model(30, deform=F)[0])


assert abs(strained_value(0.01, 0)) < 1e-9*scale
strain_ratio = strained_value(0.004, 15)/strained_value(0.002, 15)
assert 6.5 < strain_ratio < 9.5
oblique = strained_value(0.01, 15)
chiral_value = valley_zeeman(momentum_model(30, chiral=5)[0])
assert abs(chiral_value) > 1e-3*scale
off29 = valley_zeeman(momentum_model(29)[0])
off31 = valley_zeeman(momentum_model(31)[0])
off_half = valley_zeeman(momentum_model(29.5)[0])
assert abs(off29+off31) < 1e-9*scale
assert abs(off29/off_half-2) < 0.05

density, mobility = 1e12, 1e4
kf = np.sqrt(np.pi*density*1e4)
speed = velocity*const.e*1e-9/const.hbar
lifetime = mobility*1e-4*const.hbar*kf/(const.e*speed)
broadening = const.hbar/lifetime/const.e
fermi = velocity*kf*1e-9

print(f"Lattice constants, graphene and layer: {A_G:.3f}, {A_T:.3f} nm")
print(f"Layer p and s site energies: {E_P:.2f}, {E_S:.2f} eV")
print(f"Layer pp-sigma, pp-pi, sp: {PP_SIGMA}, {PP_PI}, {SP_SIGMA} eV")
print(f"X-M height: {HEIGHT_XM:.2f} nm; atomic SOC: {SOC:.2f} eV")
print(f"Tunnelling z, xy: {TUNNEL_Z}, {TUNNEL_XY} eV; width {WIDTH} nm")
print(f"Graphene hopping: {HOP_G:.2f} eV; |K|: {VALLEY[0]:.3f} 1/nm")
print(f"Layer band edges from Dirac energy: {valence:.3f}, "
      f"{conduction:.3f} eV")
for x in (0, 10, 15, 20, 25, 29, 30, 31, 35, 45, 60):
    h = momentum_model(x)[0]
    v = 1000*valley_zeeman(h)
    v = 0.0 if abs(v) < 1e-9 else v
    print(f"Twist {x:2d} deg: lambda_VZ {v:+.5f} meV, "
          f"lambda_R {1000*rashba(h):.4f} meV")
print(f"Harmonics cos(3x), cos(9x), cos(15x): "
      f"{1000*harmonics[3].real:+.5f}, {1000*harmonics[9].real:+.5f}, "
      f"{1000*harmonics[15].real:+.5f} meV")
print(f"One shortest momentum at 0 deg: {1000*parts0[0][1]:+.5f} meV")
print(f"Largest of three at 30 deg: "
      f"{1000*max(abs(x[1]) for x in parts30[:3]):.1e} meV")
for angle, explicit, formula in comparisons:
    print(f"Cell {angle:+.2f} deg, explicit/formula: "
          f"{1000*explicit:+.5f}/{1000*formula:+.5f} meV")
print(f"30 deg cell, mirror registry |VZ|: {1000*abs(exact_mirror):.1e} meV")
print(f"30 deg cell, other registry |VZ|: {1000*abs(exact_generic):.1e} meV")
print(f"Distance from K in band test: {DK:.3f} 1/nm")
for angle, gap, predicted, spin, spin_formula in spectral:
    print(f"Bands {angle:.0f} deg, gap direct/formula: "
          f"{1000*gap:.4f}/{1000*predicted:.4f} meV")
    print(f"  upper-state <s_z> direct/formula: "
          f"{spin:+.4f}/{spin_formula:+.4f}")
print(f"Aligned cell VZ, full/second order: {1000*full_vz:+.5f}/"
      f"{1000*second_vz:+.5f} meV")
print(f"Higher-order change: {100*(full_vz/second_vz-1):+.2f} percent")
print(f"VZ at 30 deg, 1 percent strain 15 deg off mirror: "
      f"{1000*oblique:+.2e} meV")
print(f"Oblique-strain ratio on doubling strain: {strain_ratio:.3f}")
print(f"VZ at 30 deg, 5 deg chiral control: {1000*chiral_value:+.5f} meV")
for temperature in (4, 300):
    print(f"Thermal energy at {temperature} K: "
          f"{1000*const.k*temperature/const.e:.3f} meV")
print(f"Carrier density: {density:.1e} cm^-2; mobility: "
      f"{mobility:.1e} cm2/Vs")
print(f"Fermi energy: {1000*fermi:.2f} meV; lifetime broadening: "
      f"{1000*broadening:.3f} meV")
print("success")
```

Running it gives:

```
Lattice constants, graphene and layer: 0.246, 0.330 nm
Layer p and s site energies: -1.60, 1.60 eV
Layer pp-sigma, pp-pi, sp: 0.3, -0.05, 1.0 eV
X-M height: 0.17 nm; atomic SOC: 0.40 eV
Tunnelling z, xy: 0.5, 0.2 eV; width 0.1 nm
Graphene hopping: 2.70 eV; |K|: 17.028 1/nm
Layer band edges from Dirac energy: -0.650, 2.178 eV
Twist  0 deg: lambda_VZ +1.68324 meV, lambda_R 3.4643 meV
Twist 10 deg: lambda_VZ +1.26770 meV, lambda_R 2.8281 meV
Twist 15 deg: lambda_VZ +0.90219 meV, lambda_R 2.2151 meV
Twist 20 deg: lambda_VZ +0.52459 meV, lambda_R 1.5459 meV
Twist 25 deg: lambda_VZ +0.20071 meV, lambda_R 0.9041 meV
Twist 29 deg: lambda_VZ +0.03303 meV, lambda_R 0.5731 meV
Twist 30 deg: lambda_VZ +0.00000 meV, lambda_R 0.5554 meV
Twist 31 deg: lambda_VZ -0.03303 meV, lambda_R 0.5731 meV
Twist 35 deg: lambda_VZ -0.20071 meV, lambda_R 0.9041 meV
Twist 45 deg: lambda_VZ -0.90219 meV, lambda_R 2.2151 meV
Twist 60 deg: lambda_VZ -1.68324 meV, lambda_R 3.4643 meV
Harmonics cos(3x), cos(9x), cos(15x): +1.46719, +0.21395, -0.01028 meV
One shortest momentum at 0 deg: +0.56099 meV
Largest of three at 30 deg: 1.7e-15 meV
Cell +0.00 deg, explicit/formula: +1.69740/+1.69708 meV
Cell -5.21 deg, explicit/formula: +1.51511/+1.51485 meV
Cell +14.39 deg, explicit/formula: +0.94154/+0.94158 meV
Cell -27.00 deg, explicit/formula: +0.11933/+0.11937 meV
30 deg cell, mirror registry |VZ|: 5.2e-15 meV
30 deg cell, other registry |VZ|: 2.6e-15 meV
Distance from K in band test: 0.050 1/nm
Bands 0 deg, gap direct/formula: 3.5224/3.6327 meV
  upper-state <s_z> direct/formula: +0.4417/+0.4406
Bands 30 deg, gap direct/formula: 0.5426/0.5426 meV
  upper-state <s_z> direct/formula: +0.0000/+0.0000
Aligned cell VZ, full/second order: +1.73038/+1.69708 meV
Higher-order change: +1.96 percent
VZ at 30 deg, 1 percent strain 15 deg off mirror: -3.19e-06 meV
Oblique-strain ratio on doubling strain: 8.008
VZ at 30 deg, 5 deg chiral control: +0.06876 meV
Thermal energy at 4 K: 0.345 meV
Thermal energy at 300 K: 25.852 meV
Carrier density: 1.0e+12 cm^-2; mobility: 1.0e+04 cm2/Vs
Fermi energy: 101.95 meV; lifetime broadening: 4.930 meV
success
```
